# Does disorder in one dimension give an exponential Urbach tail?: test program

```python
"""
Result under test: for H = -(1/2) d^2/dx^2 + V(x), with Gaussian white noise
<V(x)V(x')> = D delta(x-x'), the density of states at energy -B is, deep in
the tail, rho = (4B/(pi D)) exp(-4 sqrt(2) B^(3/2) / (3D)): not exponential.
Symbols (Hartree atomic units, mass 1): D noise strength, B binding energy
below the clean band edge, kappa = sqrt(2B), N(E) number of states per length
below E, rho = dN/dE. Reduced units mean D = 1: energies in D^(2/3), lengths
in D^(-1/3). The cost S of a well is minus the logarithm of its weight.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)
HARTREE_MEV = 1000 * constants.physical_constants["Hartree energy in eV"][0]


def states_below(E, D=1.0):
    s = -2 * E / (2 * D) ** (2 / 3)
    return (2 * D) ** (1 / 3) / (mp.pi**2 * (mp.airyai(s)**2 + mp.airybi(s)**2))


def density(E, D=1.0):
    s = -2 * E / (2 * D) ** (2 / 3)
    ai, bi = mp.airyai(s), mp.airybi(s)
    slope = 2 * (ai * mp.airyai(s, derivative=1) + bi * mp.airybi(s, derivative=1))
    return states_below(E, D) * slope / (ai**2 + bi**2) * 2 / (2 * D) ** (2 / 3)


def tail_density(B, D=1.0):
    return 4 * B / (mp.pi * D) * mp.exp(-4 * mp.sqrt(2) * mp.mpf(B)**1.5 / (3 * D))


# Passage-time integral (substitution y = t^2) against the Airy form
for E in (-2.0, -0.5, 0.0, 1.0):
    integral = quad(lambda t: 2 * np.exp(-t**6 / 24 - E * t**2), 0, 8,
                    epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    passage = np.sqrt(np.pi / 2) * integral
    assert abs(passage * float(states_below(E)) - 1) < 1e-7
    difference = (states_below(E + 1e-4) - states_below(E - 1e-4)) / 2e-4
    assert abs(difference / density(E) - 1) < 1e-6
assert abs(float(states_below(50.0)) / (np.sqrt(100.0) / np.pi) - 1) < 1e-3

# Count eigenvalues of random chains by the signs of the Sturm recursion
spacing, sites, chains = 0.1, 10000, 2000
energies = np.array([-2.5, -2.0, -1.5, -1.0, 0.0, 1.0])
pivot = np.full((len(energies), chains), np.inf)
counts = np.zeros((len(energies), chains), dtype=np.int64)
offset = 1 - spacing**2 * energies[:, None]
for _ in range(sites):
    noise = rng.standard_normal(chains) / np.sqrt(spacing)
    pivot = offset + spacing**2 * noise - 0.25 / pivot
    counts += pivot < 0
total_length = spacing * sites * chains
print("Reduced units: E, N from random chains, N from Airy formula")
for E, number in zip(energies, counts.sum(axis=1)):
    sampled, exact = number / total_length, float(states_below(E))
    print(f"  E = {E:5.2f}: {sampled:.4e}  {exact:.4e}")
    # four standard errors plus the second-order lattice error
    assert abs(sampled - exact) < 4 * np.sqrt(number) / total_length + 0.04 * exact

# Line strength |integral psi|^2 of real tail states, relative to pi^2/(2 kappa)
strengths = []
hopping = np.full(sites - 1, -0.5 / spacing**2)
for _ in range(250):
    diagonal = 1 / spacing**2 + rng.standard_normal(sites) / np.sqrt(spacing)
    window = (-3.2, -2.2)
    found = eigh_tridiagonal(diagonal, hopping, eigvals_only=True,
                             select="v", select_range=window)
    if len(found) == 0:
        continue
    levels, vectors = eigh_tridiagonal(diagonal, hopping, select="v",
                                       select_range=window)
    kappas = np.sqrt(-2 * levels)
    strengths.extend(spacing * vectors.sum(axis=0)**2 * 2 * kappas / np.pi**2)
mean_strength = np.mean(strengths)
strength_error = np.std(strengths) / np.sqrt(len(strengths))
print(f"Tail states sampled, B from 2.2 to 3.2 (reduced): {len(strengths)}")
print(f"Mean line strength / [pi^2/(2 kappa)]: {mean_strength:.3f}"
      f" +- {strength_error:.3f}")
# finite-depth corrections are of relative order D/kappa^3, about 0.1 here
assert len(strengths) > 100 and abs(mean_strength - 1) < 0.25


def cheapest_well(guess_B, coupling, corr_length):
    """Self-consistent well V = -coupling * (C psi^2); C has unit variance
    and Gaussian shape, or is a delta function if corr_length is zero."""
    half = 12 / np.sqrt(2 * guess_B) + 3 * corr_length
    x = np.linspace(-half, half, 401)
    h = x[1] - x[0]
    r2 = (x[:, None] - x[None, :])**2
    if corr_length:
        kernel = np.exp(-r2 / (2 * corr_length**2))
    else:
        kernel = np.eye(len(x)) / h
    rho = np.exp(-x**2 * guess_B)
    rho /= rho.sum() * h
    for _ in range(600):
        well = -coupling * h * kernel @ rho
        level, vec = eigh_tridiagonal(1 / h**2 + well,
                                      np.full(len(x) - 1, -0.5 / h**2),
                                      select="i", select_range=(0, 0))
        psi = np.abs(vec[:, 0]) / np.sqrt(h)
        new = (psi**2 + psi[::-1]**2) / 2
        change = np.max(np.abs(new - rho)) / np.max(new)
        rho = new
        if change < 1e-9:
            break
    assert change < 1e-8
    overlap = h**2 * rho @ kernel @ rho
    q = 1.0
    if corr_length:
        q = h**2 * rho @ (kernel * r2 / corr_length**2) @ rho / overlap
    return -level[0], coupling**2 * overlap / 2, q, (psi.sum() * h)**2, x, well


# White noise: the search is not told the shape of the optimal well
B_well, cost, _, strength, x, well = cheapest_well(0.5, 2.0, 0.0)
k_well = np.sqrt(2 * B_well)
shape_error = np.max(np.abs(well + k_well**2 / np.cosh(k_well * x)**2)) / k_well**2
print(f"Cheapest white-noise well: B = {B_well:.4f}, cost = {cost:.4f} (D = 1)")
print(f"  formula cost 2 kappa^3/3 = {2 * k_well**3 / 3:.4f},"
      f" largest shape error = {shape_error:.1e}")
assert abs(cost / (2 * k_well**3 / 3) - 1) < 3e-3
assert shape_error < 5e-3
assert abs(strength / (np.pi**2 / (2 * k_well)) - 1) < 3e-3

# Gaussian covariance of range L: local exponent d ln S / d ln B
print("Correlated noise: B in hbar^2/(m L^2), exponent by difference, 2 - q/2")
exponents = []
for guess in (0.01, 1.0, 100.0):
    mu = guess + 2 * np.sqrt(2 * guess) / np.sqrt(2 * np.pi)
    low = cheapest_well(guess, 0.98 * mu, 1.0)
    middle = cheapest_well(guess, mu, 1.0)
    high = cheapest_well(guess, 1.02 * mu, 1.0)
    measured = np.log(high[1] / low[1]) / np.log(high[0] / low[0])
    predicted = 2 - middle[2] / 2
    exponents.append(measured)
    print(f"  B = {middle[0]:9.4f}: {measured:.4f}  {predicted:.4f}")
    assert abs(measured - predicted) < 0.01
    assert 1.5 < predicted < 2.0
assert exponents[0] < 1.55 and exponents[-1] > 1.9

# White noise in d dimensions: minimize the cost of a fixed shape over its width
kinetic_1d = quad(lambda t: 0.5 * t**2 * np.exp(-t**2) / np.sqrt(np.pi), -9, 9)[0]
quartic_1d = quad(lambda t: np.exp(-2 * t**2) / np.pi, -9, 9)[0]
for dim in (1, 2, 3):
    def least_log_cost(B):
        def log_cost(u):
            energy = B + dim * kinetic_1d * np.exp(-2 * u)
            return 2 * np.log(energy) - np.log(2 * quartic_1d**dim) + dim * u
        return minimize_scalar(log_cost, bounds=(-5, 5), method="bounded",
                               options={"xatol": 1e-9}).fun
    power = (least_log_cost(2.0) - least_log_cost(1.0)) / np.log(2)
    print(f"White-noise cost exponent in d = {dim}: {power:.4f}")
    assert abs(power - (2 - dim / 2)) < 1e-5

# Approach of the exact density to the tail law
limit = 4 * np.sqrt(2) / 3
print(f"Limit of -ln(rho)/B^(3/2) in reduced units: {limit:.4f}")
for b in (8, 100, 1000):
    ratio = float(-mp.log(density(-b)) / mp.mpf(b)**1.5)
    print(f"  B = {b:4d}: exact -ln(rho)/B^(3/2) = {ratio:.4f}")
assert abs(ratio / limit - 1) < 1e-3


def exponent_part(b):
    return float(-mp.log(density(-b) * mp.pi / (4 * b)))


tail_power = np.log(exponent_part(40) / exponent_part(20)) / np.log(2)
print(f"Power of B in the exponent, from B = 20 and 40: {tail_power:.5f}")
assert abs(tail_power - 1.5) < 1e-3

# Worked example
D = 1e-6
E0, L0 = D ** (2 / 3), D ** (-1 / 3)
print(f"Example: D = {D:.1e} hartree^2 bohr, mass = 1 electron mass")
print(f"Energy scale = {E0:.3e} hartree = {E0 * HARTREE_MEV:.3f} meV")
print(f"Length scale = {L0:.1f} bohr")
for b in (2, 4, 8):
    exact, asymptotic = float(density(-b * E0, D)), float(tail_density(b * E0, D))
    local = 1 / (2 * np.sqrt(2 * b * E0) / D - 1 / (b * E0))
    step = 1e-3 * E0
    true_local = 2 * step / float(mp.log(density(-b * E0 + step, D)
                                         / density(-b * E0 - step, D)))
    print(f"B = {b * E0:.1e} hartree: rho exact {exact:.3e},"
          f" tail law {asymptotic:.3e} /(hartree bohr)")
    print(f"  local Urbach energy: exact {true_local:.3e},"
          f" tail law {local:.3e} hartree")
    assert abs(local / true_local - 1) < 0.1
assert abs(asymptotic / exact - 1) < 0.05
kappa = np.sqrt(2 * 8 * E0)
absorption = np.pi * kappa / D * np.exp(-2 * kappa**3 / (3 * D))
assert abs(absorption / (asymptotic * np.pi**2 / (2 * kappa)) - 1) < 1e-9
print(f"At B = {8 * E0:.1e} hartree: kappa = {kappa:.4f} /bohr,"
      f" tail-law A = {absorption:.3e} /hartree")


def log_density(B):
    return float(mp.log(density(-B, D)))


def urbach_fit(start, decades):
    target = log_density(start) - decades * np.log(10)
    end = brentq(lambda B: log_density(B) - target, start, 30 * E0, xtol=1e-12)
    grid = np.linspace(start, end, 41)
    values = np.array([log_density(B) for B in grid])
    reduced = grid / E0
    line = np.polyfit(reduced, values, 1)
    worst = np.max(np.abs(np.polyval(line, reduced) - values))
    return end, -E0 / line[0], worst, line


fits = {}
for name, start, decades in (("shallow", 2, 2), ("deep", 8, 2), ("wide", 2, 6)):
    fits[name] = urbach_fit(start * E0, decades)
    end, urbach, worst, _ = fits[name]
    print(f"{name} fit, {decades} decades, B = {start * E0:.3e}"
          f" to {end:.3e} hartree:")
    print(f"  Urbach energy {urbach:.3e} hartree = {urbach * HARTREE_MEV:.3f} meV,"
          f" worst error in ln rho {worst:.3f}")
overshoot = (np.polyval(fits["shallow"][3], 8.0) - log_density(8 * E0)) / np.log(10)
print(f"Shallow line at B = {8 * E0:.1e} hartree is too high by"
      f" {overshoot:.2f} decades")
assert fits["shallow"][2] < 0.2 and fits["deep"][2] < 0.2
assert fits["shallow"][1] / fits["deep"][1] > 1.5
assert fits["wide"][2] > 3 * fits["shallow"][2]
assert overshoot > 1

print("checks complete")
```

Printed output:

```
Reduced units: E, N from random chains, N from Airy formula
  E = -2.50: 4.1900e-04  3.9427e-04
  E = -2.00: 2.9525e-03  2.8678e-03
  E = -1.50: 1.5472e-02  1.5344e-02
  E = -1.00: 5.6890e-02  5.6683e-02
  E =  0.00: 2.5319e-01  2.5320e-01
  E =  1.00: 4.7022e-01  4.6990e-01
Tail states sampled, B from 2.2 to 3.2 (reduced): 343
Mean line strength / [pi^2/(2 kappa)]: 1.032 +- 0.008
Cheapest white-noise well: B = 0.5004, cost = 0.6672 (D = 1)
  formula cost 2 kappa^3/3 = 0.6674, largest shape error = 3.6e-04
Correlated noise: B in hbar^2/(m L^2), exponent by difference, 2 - q/2
  B =    0.0115: 1.5085  1.5088
  B =    1.2186: 1.7235  1.7236
  B =  103.5613: 1.9537  1.9538
White-noise cost exponent in d = 1: 1.5000
White-noise cost exponent in d = 2: 1.0000
White-noise cost exponent in d = 3: 0.5000
Limit of -ln(rho)/B^(3/2) in reduced units: 1.8856
  B =    8: exact -ln(rho)/B^(3/2) = 1.7837
  B =  100: exact -ln(rho)/B^(3/2) = 1.8808
  B = 1000: exact -ln(rho)/B^(3/2) = 1.8854
Power of B in the exponent, from B = 20 and 40: 1.49997
Example: D = 1.0e-06 hartree^2 bohr, mass = 1 electron mass
Energy scale = 1.000e-04 hartree = 2.721 meV
Length scale = 100.0 bohr
B = 2.0e-04 hartree: rho exact 1.056e+00, tail law 1.229e+00 /(hartree bohr)
  local Urbach energy: exact 2.985e-05, tail law 2.857e-05 hartree
B = 4.0e-04 hartree: rho exact 1.370e-04, tail law 1.431e-04 /(hartree bohr)
  local Urbach energy: exact 1.856e-05, tail law 1.850e-05 hartree
B = 8.0e-04 hartree: rho exact 2.963e-16, tail law 3.007e-16 /(hartree bohr)
  local Urbach energy: exact 1.270e-05, tail law 1.270e-05 hartree
At B = 8.0e-04 hartree: kappa = 0.0400 /bohr, tail-law A = 3.709e-14 /hartree
shallow fit, 2 decades, B = 2.000e-04 to 3.137e-04 hartree:
  Urbach energy 2.463e-05 hartree = 0.670 meV, worst error in ln rho 0.124
deep fit, 2 decades, B = 8.000e-04 to 8.574e-04 hartree:
  Urbach energy 1.247e-05 hartree = 0.339 meV, worst error in ln rho 0.014
wide fit, 6 decades, B = 2.000e-04 to 4.852e-04 hartree:
  Urbach energy 2.053e-05 hartree = 0.559 meV, worst error in ln rho 0.640
Shallow line at B = 8.0e-04 hartree is too high by 5.03 decades
checks complete
```
